# Rejection-Free Monte Carlo for Field-Driven Vacancies on a Ring: a numerical check

```python
"""Rejection-free kinetic Monte Carlo of charged vacancies on a periodic ring.

Result under test: L sites, N vacancies, at most one per site, hop rates
p (along the field) and q (against it) to empty neighbours. The steady state
is uniform over configurations and the net hop rate across each bond is
    J = (p - q) N (L - N) / (L (L - 1)).
K is the number of occupied-empty neighbour pairs, read along the field.
Energies in eV, lengths in nm, rates in 1/s unless a comment says otherwise.
"""
import random
from itertools import combinations
from math import comb, exp, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.stats import chi2

KB = const.k / const.e                      # eV/K
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["atomic unit of length"][0] * 1e9   # nm
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]


class VacancyRing:
    """Ring with lists of active bonds; bond b joins sites b and b+1."""

    def __init__(self, occupied, length, right, left):
        self.length, self.right, self.left = length, right, left
        self.occ = [0] * length
        for site in occupied:
            self.occ[site] = 1
        self.active = {1: [], -1: []}       # hops along / against the field
        self.kind = [0] * length
        self.slot = [0] * length
        for bond in range(length):
            self.refresh(bond)

    def refresh(self, bond):
        new = self.occ[bond] - self.occ[(bond + 1) % self.length]
        old = self.kind[bond]
        if new == old:
            return
        if old:                             # remove by moving the last entry
            entries = self.active[old]
            last = entries.pop()
            if last != bond:
                entries[self.slot[bond]] = last
                self.slot[last] = self.slot[bond]
        if new:
            self.slot[bond] = len(self.active[new])
            self.active[new].append(bond)
        self.kind[bond] = new

    def total_rate(self):
        return (self.right * len(self.active[1])
                + self.left * len(self.active[-1]))

    def hop(self, u):
        """Choose a hop with uniform u in [0,1), do it, return its direction."""
        x = u * self.total_rate()
        forward = self.right * len(self.active[1])
        if x < forward:
            step, index = 1, int(x / self.right)
        else:
            step, index = -1, int((x - forward) / self.left)
        entries = self.active[step]
        bond = entries[min(index, len(entries) - 1)]
        nxt = (bond + 1) % self.length
        self.occ[bond], self.occ[nxt] = self.occ[nxt], self.occ[bond]
        self.refresh((bond - 1) % self.length)
        self.refresh(bond)
        self.refresh(nxt)
        return step


def master_equation(length, count, right, left, pair=None, kt=1.0,
                    lump=False, closed=False):
    """Generator, steady state and mean bond current from the hop rules.

    pair[d] is a pair energy at ring distance d; lump joins rotated copies;
    closed forbids hops between the last site and the first.
    """
    def energy(conf):
        if pair is None:
            return 0.0
        return sum(pair[min(b - a, length - b + a)]
                   for a, b in combinations(conf, 2))

    def representative(conf):
        if not lump:
            return conf
        return min(tuple(sorted((x - s) % length for x in conf))
                   for s in conf)

    start = tuple(range(count))
    index, queue, moves = {start: 0}, [start], []
    for conf in queue:                      # the queue grows during the loop
        e_old = energy(conf)
        for x in conf:
            for step, rate in ((1, right), (-1, left)):
                y = (x + step) % length
                if y in conf or (closed and abs(y - x) != 1):
                    continue
                new = tuple(sorted((set(conf) - {x}) | {y}))
                w = rate * exp(-(energy(new) - e_old) / (2 * kt))
                target = representative(new)
                if target not in index:
                    index[target] = len(queue)
                    queue.append(target)
                moves.append((index[conf], index[target], w, step))
    gen = np.zeros((len(queue), len(queue)))
    for i, j, w, step in moves:
        gen[j, i] += w
        gen[i, i] -= w
    system = gen.copy()
    system[-1] = 1.0                        # normalization replaces one row
    rhs = np.zeros(len(queue))
    rhs[-1] = 1.0
    steady = np.linalg.solve(system, rhs)
    current = sum(steady[i] * w * step for i, j, w, step in moves) / length
    return queue, gen, steady, current, energy


def ring_current(length, count, right, left):
    return (right - left) * count * (length - count) / (length * (length - 1))


def sample_current(length, count, right, left, blocks, steps, rnd):
    """Current with error from counted hops and from conditional means."""
    ring = VacancyRing(range(count), length, right, left)
    for _ in range(10000):                  # discarded initial run
        ring.hop(rnd.random())
    net, time, mean_net, mean_time = np.zeros((4, blocks))
    pairs = 0
    for block in range(blocks):
        n = t = mn = mt = 0.0
        for _ in range(steps):
            k_right, k_left = len(ring.active[1]), len(ring.active[-1])
            rate = right * k_right + left * k_left
            t += rnd.expovariate(rate)
            mt += 1.0 / rate
            mn += (right * k_right - left * k_left) / rate
            pairs += k_right
            n += ring.hop(rnd.random())
        net[block], time[block] = n, t
        mean_net[block], mean_time[block] = mn, mt

    def ratio(top, bottom):
        value = top.sum() / bottom.sum()
        error = (top - value * bottom).std(ddof=1) / (
            bottom.mean() * sqrt(blocks))
        return value / length, error / length

    assert sum(ring.occ) == count
    return (ratio(net, time), ratio(mean_net, mean_time),
            pairs / (blocks * steps), time.sum())


# Example inputs: rough values for charged oxygen vacancies in HfO2;
# the ring length L and the high filling N/L are assumptions
L, N, charge = 20, 4, 2
spacing, barrier, attempt = 0.3, 0.7, 1e13
temperature, field = 400.0, 1.0             # K, MV/cm
kappa, breakdown = 22.0, 5.0                # rough; breakdown in MV/cm
kT = KB * temperature
work = charge * field * 0.1 * spacing       # 1 MV/cm = 0.1 V/nm
work_au = charge * (field * 1e8 / FIELD_AU) * (spacing / BOHR)
assert abs(work_au * HARTREE / work - 1) < 1e-8


def hop_rates(temp, height):
    return [attempt * exp(-(height - s * work / 2) / (KB * temp))
            for s in (1, -1)]


p, q = hop_rates(temperature, barrier)
pr, qr = p / (p + q), q / (p + q)           # rates in units of p + q
J = ring_current(L, N, p, q)
J_product = (p - q) * (N / L) * (1 - N / L)
rnd = random.Random(20231)

# Steady state and current of small rings, from the explicit generator
for length, count in ((3, 1), (5, 2), (6, 3), (8, 3), (9, 7)):
    states, _, steady, current, _ = master_equation(length, count, pr, qr)
    assert len(states) == comb(length, count)
    assert np.allclose(steady, 1 / len(states), rtol=1e-9)
    assert abs(current - ring_current(length, count, pr, qr)) < 1e-11

# The example ring itself, with rotated copies joined
orbits, _, _, current, _ = master_equation(L, N, pr, qr, lump=True)
J_master = current * (p + q)
assert abs(J_master / J - 1) < 1e-9

# Clock and event choice: many short histories against the matrix exponential
states, gen, _, _, _ = master_equation(6, 3, pr, qr)
duration, runs = 3.0, 10000                 # duration in units of 1/(p + q)
expected = runs * expm(gen * duration)[:, 0]
place = {conf: i for i, conf in enumerate(states)}
found = np.zeros(len(states))
for _ in range(runs):
    ring = VacancyRing((0, 1, 2), 6, pr, qr)
    clock = rnd.expovariate(ring.total_rate())
    while clock < duration:
        ring.hop(rnd.random())
        clock += rnd.expovariate(ring.total_rate())
    found[place[tuple(i for i in range(6) if ring.occ[i])]] += 1
chi_square = float(((found - expected) ** 2 / expected).sum())
chance = chi2.sf(chi_square, len(states) - 1)
assert chance > 1e-4

# Long simulation of the example; the product estimate must be excluded
blocks, steps = 40, 10000
counted, averaged, event_pairs, sim_time = sample_current(
    L, N, p, q, blocks, steps, rnd)
assert abs(counted[0] - J) < 4 * counted[1]
assert abs(averaged[0] - J) < 4 * averaged[1]
assert abs(counted[0] - J_product) > 5 * counted[1]

# Time-weighted and event-weighted pair numbers, from full enumeration
pair_numbers = np.array([sum((x + 1) % L not in conf for x in conf)
                         for conf in combinations(range(L), N)], float)
time_pairs = pair_numbers.mean()
event_exact = (pair_numbers ** 2).mean() / time_pairs
assert abs(time_pairs - N * (L - N) / (L - 1)) < 1e-10
assert abs(event_pairs / event_exact - 1) < 0.01      # sampling noise
assert event_exact / time_pairs > 1.02

# Other fillings
fillings = []
for count in (1, 10, 16):
    value, error = sample_current(L, count, p, q, 40, 2000, rnd)[0]
    exact = ring_current(L, count, p, q)
    assert abs(value - exact) < 4 * error
    fillings.append((count, value, error, exact))

# Interacting rates: without field they must give the Boltzmann distribution
trial = [0.0, 1.3, 0.6, 0.2]
states, _, steady, current, energy = master_equation(7, 3, 1, 1, pair=trial)
weights = np.array([exp(-energy(conf)) for conf in states])
assert np.allclose(steady, weights / weights.sum(), rtol=1e-9)
assert abs(current) < 1e-12

# Coulomb repulsion on the example ring, without and with carrier screening.
# Half of each energy change is added to the hop barrier; the current ratios
# depend on this assumed rule as well as on the permittivity


def coulomb(distance, screening=None):
    bare = charge ** 2 * HARTREE * BOHR / (kappa * distance)
    return bare if screening is None else bare * exp(-distance / screening)


screen_length = 0.3                         # nm, an assumed short length
repelled = []
for screening in (None, screen_length):
    pair = [0.0] + [coulomb(d * spacing, screening)
                    for d in range(1, L // 2 + 1)]
    value = master_equation(L, N, pr, qr, pair=pair, kt=kT, lump=True)[3]
    repelled.append(value * (p + q) / J)

# Blocking ends: no steady current
closed_current = master_equation(8, 3, pr, qr, closed=True)[3]
assert abs(closed_current) < 1e-10

# Second-order field change of a sinusoidal barrier, found on a grid
x = np.linspace(-0.25, 0.75, 200001)        # position in units of the spacing
profile = barrier / 2 * (1 - np.cos(2 * pi * x)) - work * x
tilted = profile[x > 0.25].max() - profile[x < 0.25].min()
extra = tilted - (barrier - work / 2)
assert abs(extra / (work ** 2 / (2 * pi ** 2 * barrier)) - 1) < 0.01

velocity = spacing * J * L / N
hot = ring_current(L, N, *hop_rates(temperature + 50, barrier)) / J
low = ring_current(L, N, *hop_rates(temperature, barrier - 0.1)) / J
wigner = 1 + (const.h * attempt / (const.k * temperature)) ** 2 / 24

print(f"sites L, vacancies N, charge: {L}, {N}, +{charge} e")
print(f"site spacing: {spacing} nm; ring length: {L * spacing:.1f} nm")
print(f"barrier: {barrier} eV; attempt frequency: {attempt:.0e} Hz")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"field: {field} MV/cm; work per hop: {work:.4f} eV")
print(f"rate along field p: {p:.5g} 1/s")
print(f"rate against field q: {q:.5g} 1/s; ratio p/q: {p / q:.4f}")
print(f"probability that a hop goes along the field: {pr:.4f}")
print(f"total rate R at K = 3: {3 * (p + q):.5g} 1/s")
print(f"mean waiting time at K = 3: {1e6 / (3 * (p + q)):.4f} us")
print(f"configurations: {comb(L, N)}; after joining rotations: {len(orbits)}")
print(f"pair probability N(L-N)/(L(L-1)): {time_pairs / L:.5f}")
print(f"exact ring current J: {J:.2f} 1/s")
print(f"J from master equation: {J_master:.2f} 1/s")
print(f"product estimate (p-q)c(1-c): {J_product:.2f} 1/s")
print(f"simulated hops: {blocks * steps}; blocks: {blocks}")
print(f"simulated time: {sim_time:.4f} s")
print(f"J from counted hops: {counted[0]:.2f} +- {counted[1]:.2f} 1/s")
print(f"J from conditional means: {averaged[0]:.2f} +- {averaged[1]:.2f} 1/s")
print(f"product estimate off by: "
      f"{abs(counted[0] - J_product) / counted[1]:.1f} standard errors")
print(f"mean K over time, exact: {time_pairs:.4f}")
print(f"mean K over events, exact: {event_exact:.4f}")
print(f"mean K over events, simulated: {event_pairs:.4f}")
for count, value, error, exact in fillings:
    print(f"N = {count}: J simulated {value:.1f} +- {error:.1f} 1/s, "
          f"exact {exact:.1f} 1/s")
print(f"short histories: {runs}; chi-square: {chi_square:.2f} for 19 "
      f"degrees of freedom; chance of a larger value: {chance:.3f}")
print(f"drift velocity: {velocity:.1f} nm/s = {velocity * 10:.0f} angstrom/s")
print(f"ion current per row: {charge * const.e * J * 1e15:.4f} fA")
print(f"transit time of ring length: {1e3 * L * spacing / velocity:.4f} ms")
print(f"relative permittivity (rough): {kappa:.0f}")
print(f"repulsion at one spacing: {coulomb(spacing):.4f} eV")
print(f"repulsion at mean spacing: {coulomb(spacing * L / N):.4f} eV")
print(f"J with repulsion / J: {repelled[0]:.4f}")
print(f"J with repulsion screened over {screen_length} nm / J: "
      f"{repelled[1]:.4f}")
print(f"closed ends, 8 sites, 3 vacancies: |J|/(p+q) below 1e-10: "
      f"{abs(closed_current) < 1e-10}")
print(f"factor in J for barrier lower by 0.1 eV: {low:.3f}")
print(f"factor in J for 50 K of heating: {hot:.3f}")
print(f"second-order barrier change: {extra * 1e3:.4f} meV; "
      f"factor in J: {exp(-extra / kT):.5f}")
print(f"Wigner tunnelling factor of the ion: {wigner:.4f}")
print(f"field / rough breakdown field of {breakdown:.0f} MV/cm: "
      f"{field / breakdown:.2f}")
print("OK")
```

It prints:

```
sites L, vacancies N, charge: 20, 4, +2 e
site spacing: 0.3 nm; ring length: 6.0 nm
barrier: 0.7 eV; attempt frequency: 1e+13 Hz
temperature: 400 K; kT: 0.03447 eV
field: 1.0 MV/cm; work per hop: 0.0600 eV
rate along field p: 36172 1/s
rate against field q: 6344.6 1/s; ratio p/q: 5.7012
probability that a hop goes along the field: 0.8508
total rate R at K = 3: 1.2755e+05 1/s
mean waiting time at K = 3: 7.8401 us
configurations: 4845; after joining rotations: 245
pair probability N(L-N)/(L(L-1)): 0.16842
exact ring current J: 5023.55 1/s
J from master equation: 5023.55 1/s
product estimate (p-q)c(1-c): 4772.37 1/s
simulated hops: 400000; blocks: 40
simulated time: 2.7943 s
J from counted hops: 5022.41 +- 13.48 1/s
J from conditional means: 5026.82 +- 5.35 1/s
product estimate off by: 18.5 standard errors
mean K over time, exact: 3.3684
mean K over events, exact: 3.5000
mean K over events, simulated: 3.5019
N = 1: J simulated 1491.4 +- 6.4 1/s, exact 1491.4 1/s
N = 10: J simulated 7842.9 +- 42.1 1/s, exact 7849.3 1/s
N = 16: J simulated 5032.4 +- 22.7 1/s, exact 5023.5 1/s
short histories: 10000; chi-square: 27.12 for 19 degrees of freedom; chance of a larger value: 0.102
drift velocity: 7535.3 nm/s = 75353 angstrom/s
ion current per row: 1.6097 fA
transit time of ring length: 0.7963 ms
relative permittivity (rough): 22
repulsion at one spacing: 0.8727 eV
repulsion at mean spacing: 0.1745 eV
J with repulsion / J: 0.9987
J with repulsion screened over 0.3 nm / J: 1.0613
closed ends, 8 sites, 3 vacancies: |J|/(p+q) below 1e-10: True
factor in J for barrier lower by 0.1 eV: 18.195
factor in J for 50 K of heating: 8.275
second-order barrier change: 0.2606 meV; factor in J: 0.99247
Wigner tunnelling factor of the ion: 1.0600
field / rough breakdown field of 5 MV/cm: 0.20
OK
```
